# Maximum oscillation frequency of a transistor from its unilateral power gain, part 2

Up to what frequency can a transistor, linearized about a fixed bias, sustain an oscillation? Phasors are peak amplitudes multiplying \(e^{+j\omega t}\), with \(\omega=2\pi f>0\), and currents enter the ports. Formulas take SI units. The gate is port 1, the drain port 2, and the source is common. With \(i=Yv\), \(Y_{kl}=g_{kl}+jb_{kl}\) and \(Z=Y^{-1}\), define

\[
\Delta=g_{11}g_{22}-g_{12}g_{21},\qquad
U=\frac{|Y_{21}-Y_{12}|^2}{4\Delta}. \tag{1}
\]

\(U\) has the same form in terms of \(Z\). With real parts taken element by element, \(\Delta=\det(\operatorname{Re}Y)\) and

\[
\det(\operatorname{Re}Z)=\frac{\det(\operatorname{Re}Y)}{|\det Y|^2}. \tag{6}
\]

The lemmas assume

\[
g_{11}>0,\qquad g_{22}>0,\qquad \Delta>0. \tag{2}
\]

**Lemma 1.** The device absorbs mean power \(\tfrac12v^\dagger Hv\), where \(H=\tfrac12(Y+Y^\dagger)\) and a dagger means conjugate transpose. This is positive for every nonzero \(v\) if \(U<1\), so passive surroundings cannot sustain oscillation. If \(U>1\), some \(v\) makes the device deliver net power: it is active.

**Lemma 3.** A series reactance at port 2, then a susceptance between input and output, can cancel the reverse transfer \(Y_{12}\). The largest transducer gain is then \(U\).

**Lemma 4.** If \(g_2\) is the resulting output conductance, lossless reciprocal feedback allows steady oscillation with a load conductance up to

\[
\gamma_{\max}=g_2(U-1). \tag{11}
\]

The transistor has transconductance \(g_m\), output conductance \(g_{ds}\), capacitances \(C_{gs}\), \(C_{gd}\) and \(C_{ds}\) between the terminals named by the subscripts, and a resistance \(R_g\) in series with the gate. All are positive and independent of frequency. Define

\[
C=C_{gs}+C_{gd},\qquad f_T=\frac{g_m}{2\pi C}.
\]

**Theorem.** For this network, at every positive frequency,

\[
U(f)=\left(\frac{f_{\max}}{f}\right)^2,\qquad
f_{\max}=\frac{f_T}{2\sqrt{R_g(g_{ds}+2\pi f_TC_{gd})}}. \tag{13}
\]

It can sustain oscillation into a positive load below \(f_{\max}\), and no oscillation in passive surroundings above it. The proof follows.

**Proof.** Leave out \(R_g\) at first, and use lower-case letters for the remaining network. Kirchhoff's current law gives

\[
i_1=j\omega C_{gs}v_1+j\omega C_{gd}(v_1-v_2),
\]
\[
i_2=g_mv_1+(g_{ds}+j\omega C_{ds})v_2+j\omega C_{gd}(v_2-v_1).
\]

Thus

\[
\begin{aligned}
y_{11}&=j\omega C, & y_{12}&=-j\omega C_{gd},\\
y_{21}&=g_m-j\omega C_{gd}, &
y_{22}&=g_{ds}+j\omega(C_{gd}+C_{ds}).
\end{aligned}\tag{14}
\]

Both elements in the first row are imaginary, so \(\det(\operatorname{Re}y)=0\). By (6), \(\det(\operatorname{Re}z)=0\) as well. Let \(d=\det y\). Inversion gives \(z_{22}=y_{11}/d\), \(z_{12}=-y_{12}/d\) and \(z_{21}=-y_{21}/d\).

The gate resistance adds \(R_g\) to \(z_{11}\) and changes no other impedance element. Therefore

\[
\det(\operatorname{Re}Z)
=\det(\operatorname{Re}z)+R_g\operatorname{Re}z_{22}
=R_g\operatorname{Re}z_{22}.
\]

Since \(z_{21}-z_{12}=(y_{12}-y_{21})/d=-g_m/d\),

\[
U=\frac{g_m^2}{4|d|^2R_g\operatorname{Re}z_{22}}. \tag{15}
\]

The reciprocal of \(z_{22}\) is the output admittance with the gate open:

\[
Y_o=\frac{d}{y_{11}}
=y_{22}-\frac{y_{12}y_{21}}{y_{11}}
=y_{22}+\frac{C_{gd}}{C}(g_m-j\omega C_{gd}).
\]

Its real part is

\[
G_o=g_{ds}+g_m\frac{C_{gd}}{C}. \tag{16}
\]

Because \(\operatorname{Re}(1/Y_o)=G_o/|Y_o|^2\) and \(|Y_o|^2=|d|^2/(\omega^2C^2)\),

\[
\operatorname{Re}z_{22}=\frac{\omega^2C^2G_o}{|d|^2}.
\]

Substitution in (15) cancels \(|d|^2\), and with it \(C_{ds}\):

\[
U=\frac{g_m^2}{4\omega^2C^2R_gG_o}
=\frac{f_T^2}{4f^2R_gG_o}. \tag{17}
\]

Setting \(U=1\) gives \(f_{\max}=f_T/(2\sqrt{R_gG_o})\). Since \(g_m/C=2\pi f_T\), equation (16) turns this into (13).

The positivity conditions must still be checked. With the drain shorted, the input is \(R_g\) in series with \(C\), so

\[
\operatorname{Re}Y_{11}
=\operatorname{Re}\frac{j\omega C}{1+j\omega R_gC}
=\frac{\omega^2R_gC^2}{1+\omega^2R_g^2C^2}>0.
\]

With the outer gate terminal shorted, \(v_1=-R_gI_1\) and \(I_1=j\omega Cv_1-j\omega C_{gd}V_2\). Hence \(v_1=j\omega R_gC_{gd}V_2/(1+j\omega R_gC)\). Inserting this in \(I_2=y_{22}V_2+y_{21}v_1\) and taking the real part gives

\[
\operatorname{Re}Y_{22}=g_{ds}+
\frac{\omega^2R_gC_{gd}(C_{gd}+g_mR_gC)}
{1+\omega^2R_g^2C^2}>0.
\]

Finally, \(\det(\operatorname{Re}Z)=R_g\operatorname{Re}z_{22}>0\), and (6) gives \(\Delta>0\). Lemmas 1 and 4 apply. \(\square\)

### Meaning and limits

The second term of \(G_o\) has a direct interpretation. With the gate open, a drain voltage \(V_2\) divides across the two gate capacitances and produces an internal gate voltage \(C_{gd}V_2/C\). The transistor responds with an in-phase drain current \(g_mC_{gd}V_2/C\). Capacitive feedback therefore acts as an added output conductance.

Squaring and inverting (13) separates the two losses:

\[
\frac1{f_{\max}^2}
=\frac{4R_gg_{ds}}{f_T^2}
+\frac{8\pi R_gC_{gd}}{f_T}. \tag{18}
\]

If feedback is negligible, \(f_{\max}=f_T/(2\sqrt{R_gg_{ds}})\). If output conductance is negligible, \(f_{\max}=\sqrt{f_T/(8\pi R_gC_{gd})}\). As \(R_g\) tends to zero, the formula diverges. The network then has no loss at its input when the drain is shorted, and the omitted resistances can no longer be neglected. A drain resistance, for example, keeps the limit finite, as equation (20) below shows.

The current gain has a different limit. With the drain shorted, the same internal gate voltage drives both currents, so

\[
\left|\frac{I_2}{I_1}\right|
=\frac{\sqrt{g_m^2+\omega^2C_{gd}^2}}{\omega C}.
\]

At low frequency this is \(f_T/f\), which defines \(f_T\) by extrapolation. It equals one at \(\omega=g_m/\sqrt{C^2-C_{gd}^2}\), slightly above \(2\pi f_T\). Gate resistance has no effect on it.

### Resistance of the gate line

A gate finger fed at one end is a resistive line. At low frequency its charging current is taken up uniformly, so the current at fractional distance \(u\) from the feed is \(I(1-u)\). If the end-to-end resistance is \(R_{\rm line}\), the dissipated power is

\[
\frac{|I|^2R_{\rm line}}2\int_0^1(1-u)^2\,du
=\frac{|I|^2}{2}\frac{R_{\rm line}}3.
\]

Thus \(R_g=R_{\rm line}/3\), with \(R_{\rm line}\) taken for all fingers in parallel.

At fixed finger number and fixed parameters per unit width, \(R_g\) is proportional to finger width \(w\), as is \(G_o\), while \(f_T\) is constant. Equation (13) then gives \(f_{\max}\propto1/w\).

### Worked example

The transistor has two gate fingers, each 150 µm wide. Its parameters are \(g_m=120\) mS, \(g_{ds}=6\) mS, \(C_{gs}=270\) fF, \(C_{gd}=36\) fF and \(C_{ds}=75\) fF. The gate line has an end-to-end resistance of 15 Ω with the fingers in parallel, so \(R_g=15/3=5\) Ω.

The total gate capacitance is \(C=306\) fF, and

\[
f_T=\frac{0.120\ \text{S}}{2\pi(306\times10^{-15}\ \text{F})}
=62.4\ \text{GHz}.
\]

The feedback conductance is \(120(36/306)=14.12\) mS. Adding \(g_{ds}\) gives \(G_o=20.12\) mS. Therefore

\[
f_{\max}=\frac{62.41\ \text{GHz}}
{2\sqrt{5\times0.02012}}=98.4\ \text{GHz}.
\]

A separate nodal calculation found the frequency at which the lowest eigenvalue of \(H\) reaches zero, without using \(U\). It also gave 98.4 GHz.

With the feedback conductance removed but \(C\) held fixed, \(f_{\max}\) would be 180 GHz. With \(g_{ds}\) removed instead, it would be 117 GHz. Feedback is the larger contribution here because 14.12 mS exceeds 6 mS.

### Effects outside the simple network

The following changes are relative to 98.4 GHz. Each effect was added alone to the nodal circuit, with the other parameters held fixed.

- A source resistance of 1 Ω gives 97.4 GHz, a fall of 1.0%.
- A drain resistance of 1.67 Ω gives 83.7 GHz, a fall of 15%.
- A resistance of 1 Ω in series with \(C_{gs}\), representing channel charging, gives 95.4 GHz, a fall of 3.1%.
- A transconductance delay of 0.5 ps gives 100.1 GHz, a rise of nearly 2%.
- Leakage of 15 µS from gate to source and from gate to drain lowers the result by less than 0.1%.
- A gate line divided into 40 sections gives 100.9 GHz, a rise of 2.5%.

The rise caused by delay follows from the theorem's proof. A delay \(\tau\) replaces \(g_m\) by \(g_me^{-j\omega\tau}\). The first row of \(\operatorname{Re}y\) remains zero and \(|g_m|\) is unchanged, so the only change in (17) is

\[
G_o\longrightarrow g_{ds}+g_m\frac{C_{gd}}C\cos\omega\tau.
\]

At 100.1 GHz the cosine is 0.951, which reduces the feedback loss. This is the lowest frequency at which activity is lost, not a final limit of the delayed model. At several hundred gigahertz the cosine turns negative and \(G_o\) falls toward zero. The model becomes active again once \(4f^2R_gG_o<f_T^2\), at about 628 GHz, shortly before \(G_o\) vanishes at about 640 GHz. A lumped circuit with a fixed delay should not be trusted there. The small rise also depends on the short delay chosen. With the delay alone, 1 ps gives 107 GHz and 1.4 ps gives 126 GHz, and at 1.5 ps the model no longer loses activity anywhere near 100 GHz. Other losses must then be included for the result to mean anything.

For the distributed gate, the low-frequency value \(R_{\rm line}/3\) is being used where \(\omega R_{\rm line}C\) is about 2.8, which is not small. The lumped resistance is therefore only an approximation there.

For the values listed above, the drain resistance has the largest effect, which can be derived. Adding \(R_d\) to \(z_{22}\) gives

\[
\det(\operatorname{Re}Z)=R_g\operatorname{Re}z_{22}
+R_d\operatorname{Re}z_{11}+R_gR_d. \tag{19}
\]

From (14),

\[
d=j\omega CG_o-\omega^2K,\qquad
K=C_{gs}C_{gd}+C_{gs}C_{ds}+C_{gd}C_{ds}.
\]

Let \(C_o=C_{gd}+C_{ds}\), so that \(K=CC_o-C_{gd}^2\). Since \(z_{11}=y_{22}/d\),

\[
|d|^2\operatorname{Re}z_{11}
=\operatorname{Re}(y_{22}d^*)
=\omega^2(C_oCG_o-Kg_{ds}).
\]

Using \(CG_o=Cg_{ds}+g_mC_{gd}\), the bracket becomes \(g_{ds}C_{gd}^2+g_mC_{gd}C_o\). Multiplying (19) by \(4|d|^2/g_m^2\) therefore yields

\[
\begin{aligned}
\frac1U=\frac{4\omega^2}{g_m^2}\big[&R_gC^2G_o
+R_d(g_{ds}C_{gd}^2+g_mC_{gd}C_o)\\
&+R_gR_d(C^2G_o^2+\omega^2K^2)\big].
\end{aligned}\tag{20}
\]

At 83.7 GHz the three terms supply about 72%, 6% and 21% of \(1/U=1\), up to rounding. Most of the added loss is thus in the product \(R_gR_d\), and there mainly in \(\omega^2K^2\). The drain-source capacitance enters \(K\), so it no longer cancels once drain resistance is present.

With all six effects together, the circuit gives 84.3 GHz, 14% below the simple formula. The individual changes sum to nearly the same fall, about 15%, but nothing derived here guarantees such agreement for other parameters. The combined value is sensitive to the delay: with 1 ps in place of 0.5 ps it is 87.5 GHz, and with 2 ps it is 99 GHz.

Halving the finger width to 75 µm raises the simple result to 197 GHz, as the scaling law requires. The circuit with all six effects gives only 126 GHz, 36% lower. In this comparison the source, drain and charging resistances scale inversely with total width, the gate resistance scales with finger width, and the delay is fixed. Equation (20) shows part of the reason: if frequency rises as \(1/w\), the gate-resistance term stays constant, while the \(R_d\) term and the \(\omega^2K^2\) term both grow as \(1/w^2\). Shorter fingers still help in this example, but by less than the simple formula predicts.

### Relation to a real device

The parameters are rough values for a gallium nitride high-electron-mobility transistor. Real devices break the assumption of negligible drain resistance and that of a cool channel. The fall of 15% found above holds for 0.5 Ω·mm with all of \(C_{ds}\) behind \(R_d\). With half of \(C_{ds}\) outside \(R_d\) the fall is 9%, and with all of it outside, 4%. A larger drain resistance of 0.8 Ω·mm, about what an undepleted 2 µm gate-drain gap can contribute, gives 20% with \(C_{ds}\) behind \(R_d\). For a dissipation of 1.2 W, a thermal resistance of 70 K/W and surroundings at 300 K, the channel reaches 384 K. If \(g_m\) varies as \(1/T\), and the gate metal resistance rises by 0.0037 per kelvin relative to its value at 300 K, then \(g_m=93.8\) mS and \(R_g=6.55\) Ω. With \(g_{ds}\) and the capacitances held fixed, the simple network then gives 73.0 GHz, a fall of 26%. This estimate assigns the channel temperature to the gate metal too.

Breakdown limits the voltage swing and is absent from a linear model. For a drain bias of 28 V and a peak of twice that value, the mean field across a 2 µm gate-drain gap is 0.28 MV/cm if the gate voltage is neglected. A negative gate voltage at that moment raises it somewhat. A rough breakdown field of 3 MV/cm is about ten times as large. This ratio is not a safety margin, because the field is concentrated near the gate edge and that concentration has not been calculated. The remaining values are listed in the numerical output.

## Computed values

```
GaN transistor, rough inputs: 2 fingers of 150 um
gm: 120 mS
gds: 6 mS
Cgs: 270 fF
Cgd: 36 fF
Cds: 75 fF
Gate line, end to end, fingers in parallel: 15 ohm
Rg: 5 ohm
Rg from 40-section line at 1 GHz: 5.0015 ohm
fT extrapolated: 62.41 GHz
Frequency of unity current gain: 62.85 GHz
Feedback conductance gm*Cgd/C: 14.12 mS
Open-gate output conductance: 20.12 mS
fmax from formula: 98.3958 GHz
fmax from loss of activity: 98.3958 GHz
fmax limit without feedback, same C: 180.2 GHz
fmax limit without gds: 117.5 GHz
U at 10 GHz: 19.86 dB
U at 30 GHz: 10.32 dB
Oscillator frequency: 70 GHz
U there: 1.976
Matched unilateral gain there: 1.976
Unilateralizing series reactance: 26.29 ohm
Unilateralizing feedback susceptance: 24.77 mS
Unilateral output conductance: 40.05 mS
Largest oscillator load conductance: 39.08 mS
Input source resistance: 1 ohm
fmax with source resistance: 97.39 GHz
Input drain resistance: 1.667 ohm
fmax with drain resistance: 83.73 GHz
Input charging resistance: 1 ohm
fmax with charging resistance: 95.37 GHz
Input delay: 0.5 ps
fmax with delay: 100.1 GHz
Input gate leakage: 15 uS per junction
fmax with gate leakage: 98.34 GHz
fmax with distributed gate: 100.9 GHz
fmax with all six effects: 84.27 GHz
Change from simple formula: -14.4 %
75 um fingers: simple fmax: 196.8 GHz
75 um fingers: all six effects: 125.9 GHz
75 um fingers: change: -36 %
Dissipation input: 1.2 W
Thermal resistance input: 70 K/W
Metal resistance coefficient input: 0.0037 1/K
Channel temperature from 300 K ambient: 384 K
Hot gm, taken proportional to 1/T: 93.75 mS
Hot Rg: 6.554 ohm
Hot fmax, simple network: 72.98 GHz
Drain bias input: 28 V
Gate-drain gap input: 2 um
Mean field at twice bias: 0.28 MV/cm
Rough breakdown field input: 3 MV/cm
Breakdown field / mean field: 10.71
```
